POWER TO FAILURE OF AN NMOS CLAMP: RESPONSE TO SINGLE CHANGES

Question

A rectangular pulse of power P and duration t heats the drain of a silicon NMOS clamp of width a = 100 µm. The failure power P_f(t) is the value of P at which the hottest point just reaches a failure temperature T_f. For pulses from 1 ns to 1 ms, find the sign and the size of the change in P_f when

1. the drain width is doubled;
2. the length of the heated zone is doubled;
3. the depth of the heated zone is doubled;
4. the thermal conductivity is halved;
5. the insulated surface is covered with a solid of the substrate's conductivity and heat capacity, in perfect thermal contact;
6. the starting temperature is raised.

Each change starts from the same reference clamp.

Premises

• The solid fills the half-space below a flat surface. No heat crosses that surface.
• Heat flows by Fourier's law. The conductivity κ and the heat capacity per volume C are uniform and independent of temperature, and there is no latent heat. The diffusivity is D = κ/C.
• During the pulse the power is released uniformly in a fixed box that touches the surface: width a, length b along the current, depth h.
• The solid starts at a uniform temperature T_0. Failure means that some point reaches T_f. The allowed rise is θ = T_f − T_0.

The results hold under these premises; change 5 replaces the first of them.

Reference clamp: T_0 = 300 K and κ = 130 W/(m K), the compiled value for silicon (Ioffe Institute). Assumed model parameters: C = 2 J/(cm³ K), b = 10 µm, h = 1 µm, T_f = 1300 K. Then θ = 1000 K and D = 0.65 cm²/s. All powers and times computed below are those of this model.

The hottest point

Reflect the box in the surface. This gives a box a × b × c, with c = 2h, in an unbounded solid, heated at the same power density P/(abh). By symmetry no heat crosses the mirror plane, so below that plane the temperature is that of the clamp. The reference clamp has a > b > c.

An energy Q released at a point raises the temperature at displacement (x, y, z), a time τ later, by (Q/C) G(x) G(y) G(z), where

G(x) = (4πDτ)^(−1/2) exp(−x²/(4Dτ)).

The heat equation is linear, so contributions add. The sum over the box splits into three integrals, each the weight of a Gaussian inside an interval of length i = a, b or c. That weight is greatest when the Gaussian is centred on the interval. The hottest point is therefore the centre of the mirrored box, which lies on the surface. There each integral equals erf(u_i), with

u_i = i/(4√(Dτ)).

Add the heat of all ages τ from 0 to t:

T − T_0 = P J(t)/(C a b h),
J(t) = ∫₀ᵗ g(τ) dτ,   g(τ) = erf(u_a) erf(u_b) erf(u_c).   (1)

The function g is positive and falls steadily from 1 towards 0. The temperature thus rises throughout the pulse. At a later time t′ > t, J(t) is replaced by J(t′) − J(t′ − t), whose derivative g(t′) − g(t′ − t) is negative. The peak comes at the end of the pulse, and

P_f(t) = C a b h θ/J(t).   (2)

The four regimes

For large u, erf u tends to 1; for small u, it tends to 2u/√π. It lies below both. Write the second form as

2u_i/√π = √(t_i/τ),   t_i = i²/(4πD).

The corner times are ordered t_c < t_b < t_a. Define the corner approximation, marked by a star: replace each error function by 1 for τ < t_i and by √(t_i/τ) for τ > t_i. This raises g and J, so the resulting power P* is a lower bound on P_f.

Abbreviations:

β = c/b,   r_c = √(t_c/t),   r_a = √(t_a/t),
L = 2 − β + ln(t/t_b),
M = 2 − β/2 + ln(a/b) − r_a.

Integrate piece by piece, using √(t_c/t_b) = β and ln(t_a/t_b) = 2 ln(a/b):

regime | range | last piece of g* | J*(t)
I | t < t_c | 1 | t
II | t_c < t < t_b | √(t_c/τ) | 2√(t_c t) − t_c
III | t_b < t < t_a | √(t_b t_c)/τ | √(t_b t_c) L
IV | t > t_a | √(t_a t_b t_c)/τ^(3/2) | 2√(t_b t_c) M

Insert J* in (2), with √t_c = h/√(πD) and √(t_b t_c) = bh/(2πD):

I:    P* = C a b h θ/t   (3a)
II:   P* = a b θ √(πκC/t)/(2 − r_c)   (3b)
III:  P* = 2πκ a θ/L   (3c)
IV:   P* = πκ a θ/M   (3d)

In I the centre heats as if no heat left the box: P* falls as 1/t, at a fixed energy of 2 µJ. In II heat spreads in depth, and P* approaches a t^(−1/2) law as r_c becomes small. In III heat spreads in depth and length, and P* is inversely proportional to a constant plus ln(t/t_b). In IV heat spreads in all three directions; r_a tends to 0 and P* tends to a constant.

The reference curve

The corner times are t_c = 4.90 ns, t_b = 122 ns and t_a = 12.2 µs. Take one probe pulse in each regime. P* follows from (3), and P_f from (2) by numerical integration of (1).

regime | pulse | P* (W) | P_f (W) | P_f/P*
I | 1 ns | 2000 | 2002 | 1.001
II | 25 ns | 116 | 129 | 1.109
III | 1 µs | 20.9 | 23.4 | 1.115
IV | 1 ms | 9.98 | 10.9 | 1.095

Since g < g* and g* falls as τ^(−3/2), J converges as t → ∞. The plateau is P_f = 10.6 W, above the bound P* = 9.72 W.

The predictions below use five numbers of the reference clamp: β = 0.20; r_c = 0.443 at probe II; L = 3.90 at probe III; r_a = 0.111 and M = 4.09 at probe IV.

Rules of response

Define the sensitivity to a parameter x as S_x = ∂ ln P_f/∂ ln x, with the others among a, b, h, κ, C, θ and t held fixed. Define the slope of the curve as n = −S_t. From (2),

n = t g(t)/J(t).

Since g falls, J > t g(t), so 0 < n < 1. A longer pulse fails at lower power and at higher energy.

Material. Let Φ = J/t be the mean of g over the pulse, so that P_f = C a b h θ/(tΦ). Substituting τ = ts in (1) shows that Φ is a function of a/√(Dt), b/√(Dt) and c/√(Dt). By the definition of n, ∂ ln Φ/∂ ln(Dt) = n − 1. With D = κ/C,

S_κ = 1 − n,   S_C = n.   (4)

Both are positive. Heat capacity has the larger effect where n > 1/2, conductivity where n < 1/2.

Size. Multiplying all three sides by λ multiplies the volume by λ³ and acts on Φ like dividing Dt by λ². Hence

S_a + S_b + S_h = 3 + 2(n − 1) = 1 + 2n.   (5)

Single sides. Let σ(u) = d ln(erf u)/d ln u. Differentiating (2) gives S_i = 1 − ⟨σ(u_i)⟩, where the brackets average over τ with weight g/J, and S_h = S_c. The defining integral of erf gives

1/σ(u) = ∫₀¹ exp[u²(1 − v²)] dv.

This grows steadily from 1 as u grows, so σ falls from 1 towards 0. At each age u_a > u_b > u_c, and therefore

0 < S_h < S_b < S_a < 1.   (6)

The outer bounds 0 and 1 hold for any order of the sides. Doubling one side thus multiplies P_f by a factor between 1 and 2.

Differentiating (3) gives the sensitivities in the corner approximation. Each row obeys (5).

regime | n | S_a | S_b | S_h
I | 1 | 1 | 1 | 1
II | 1/(2 − r_c) | 1 | 1 | r_c/(2 − r_c)
III | 1/L | 1 | (2 − β)/L | β/L
IV | r_a/(2M) | 1 − (1 − r_a)/M | (1 − β/2)/M | β/(2M)

So a side with t_i > t is a plain factor of P*. A side with t_i < t puts a factor proportional to i into g* at ages beyond t_i, and this cancels the i in the volume. Its remaining influence comes from the heat younger than t_i.

The integral (1) gives these rounded values:

pulse | n | S_a | S_b | S_h
1 ns | 0.995 | 1.000 | 1.000 | 0.991
25 ns | 0.673 | 1.000 | 0.993 | 0.353
1 µs | 0.277 | 1.000 | 0.472 | 0.082
1 ms | 0.015 | 0.762 | 0.229 | 0.038

For a finite change, let R be P_f after the change divided by P_f before it, at the same t. Let R* be the same ratio predicted from (3). In each change below, the sides keep their order and each probe stays in its regime. The symbols β, r_c, r_a, L and M keep their reference values.

Change 1: width doubled

Reasoning. By (6) the failure power rises. The corner t_a moves up by a factor 4, and the other two stay. In I to III the width is a plain factor, so expect a factor 2. In IV heat from the added ends reaches the centre during the pulse, so expect less than 2. There ln(a/b) gains ln 2 and r_a doubles: M becomes M + ln 2 − r_a.

Calculation.

pulse | prediction R* | value | R from (2)
1 ns | 2 | 2 | 2.000
25 ns | 2 | 2 | 2.000
1 µs | 2 | 2 | 2.000
1 ms | 2M/(M + ln 2 − r_a) | 1.751 | 1.730

At the first three probes the failure power per unit width is unchanged to within 1 percent. At 1 ms it falls by 13 percent.

Change 2: length doubled

Reasoning. The failure power rises, and t_b moves up by a factor 4. In I the volume doubles and in II the area ab doubles, so expect a factor 2 in both. In III and IV the length has cancelled from the prefactor and survives in the logarithm and in β, so expect a smaller gain. L becomes L − ln 4 + β/2, and M becomes M − ln 2 + β/4.

Calculation.

pulse | prediction R* | value | R from (2)
1 ns | 2 | 2 | 2.000
25 ns | 2 | 2 | 1.999
1 µs | L/(L − ln 4 + β/2) | 1.492 | 1.490
1 ms | M/(M − ln 2 + β/4) | 1.186 | 1.198

Changes 1 and 2 add the same surface area. At the two probes below t_b their gains agree to within 1 percent. At 1 µs the wider clamp withstands 1.34 times the power of the longer one.

Change 3: depth doubled

Reasoning. The failure power rises, and t_c moves up by a factor 4. In I the volume doubles, so expect a factor 2. The depth is the first side to cancel. In II it survives in r_c, which doubles. In III and IV it survives in β, which also doubles, so expect relative gains of about β/L and β/(2M).

Calculation.

pulse | prediction R* | value | R from (2)
1 ns | 2 | 2 | 1.998
25 ns | (2 − r_c)/(2 − 2r_c) | 1.397 | 1.411
1 µs | L/(L − β) | 1.054 | 1.084
1 ms | M/(M − β/2) | 1.025 | 1.038

At 1 ms twice the heated volume raises the failure power by 3.8 percent. The power density at failure, P_f/(abh), is then multiplied by 0.52: a fixed failure temperature does not imply a fixed power density.

Change 4: conductivity halved

Reasoning. By (4), 0 < S_κ < 1, so the failure power falls and 1/2 < R < 1. All three corner times double. Equation (3a) does not contain κ, so expect no change in I. In II the prefactor falls by √2, partly offset by the growth of r_c to √2 r_c. In III and IV the prefactor halves. The offset there is that L loses ln 2 and M loses (√2 − 1)r_a. As t → ∞ the offset vanishes and R* tends to 1/2.

Calculation.

pulse | prediction R* | value | R from (2)
1 ns | 1 | 1 | 0.999
25 ns | (2 − r_c)/(2√2 − 2r_c) | 0.801 | 0.817
1 µs | L/[2(L − ln 2)] | 0.608 | 0.617
1 ms | M/[2(M − (√2 − 1)r_a)] | 0.506 | 0.506

Doubling C, or halving t, halves Dt just as halving κ does, and in addition doubles the prefactor C/t in P_f = C a b h θ/(tΦ). Either change therefore multiplies P_f by 2R, with R from this table. The factor runs from 1.998 at 1 ns to 1.012 at 1 ms.

Change 5: surface covered

Premise. The upper half-space is filled with a model cover, assumed to have the same κ and C as the substrate and perfect thermal contact with it. The power is still released in the box a × b × h.

Reasoning. There is now no mirror image. The hottest point moves to the centre of the real box, at depth h/2. Equations (1) and (2) hold with c = h in the error function and with the same volume abh. A bare clamp of depth h/2 has this same J and half the volume, so

P_f(covered, depth h) = 2 P_f(bare, depth h/2).   (7)

By (6), halving the depth multiplies P_f by a factor between 1/2 and 1. The cover therefore raises the failure power, with 1 < R < 2. In I the two factors in (7) cancel, so expect no change. In II to IV the depth has cancelled from the prefactor, so expect a factor that approaches 2, reduced by the halving of r_c and β.

Calculation.

pulse | prediction R* | value | R from (2)
1 ns | 1 | 1 | 1.064
25 ns | (2 − r_c)/(1 − r_c/4) | 1.751 | 1.675
1 µs | 2L/(L + β/2) | 1.950 | 1.920
1 ms | 2M/(M + β/4) | 1.976 | 1.961

The cover lowers t_c to 1.22 ns. At the end of the first probe the depth factor erf(u_c) has already dropped to 0.83, while the corner approximation keeps it at 1. This accounts for R > R* in the first row.

Change 6: starting temperature raised

Reasoning. The allowed rise θ is a plain factor in (2), and J does not contain T_0. A warmer start lowers the whole curve by one factor and moves no corner. At fixed power the time to failure shortens: δ ln θ − n δ ln t = 0, so δ ln t = (δ ln θ)/n. Since n < 1, the time responds more strongly than the power, and most strongly where the curve is flattest.

Calculation. Raising T_0 from 300 K to 400 K gives R = R* = 0.900 at every pulse length.

For the response of the time, hold the power at the reference value P_f(t) and ask what rise δT_0 makes the clamp fail at t/2. By (1),

δT_0/θ = 1 − J(t/2)/J(t).

Replacing J by J* gives the prediction.

pulse | predicted δT_0/θ | predicted δT_0 (K) | δT_0 from (1) (K)
1 ns | 1/2 | 500 | 500
25 ns | (2 − √2)/(2 − r_c) | 376 | 388
1 µs | (ln 2)/L | 178 | 189
1 ms | (√2 − 1)r_a/M | 11.2 | 12.2

At 1 ms a loss of 1.2 percent of the allowed rise is enough to halve the time to failure.

Answer

Signs, at every pulse length: a larger width, length or depth raises P_f, and so does a cover with the substrate's κ and C in perfect thermal contact; a lower conductivity and a warmer start lower it.

Ranking of the three doublings: ln[erf(2u)/erf(u)] is the integral of σ with respect to ln u from u to 2u, so it falls as u grows. Doubling a longer side thus raises J less, while the volume doubles in each case. At every pulse length the width gains most, the length comes next, and the depth gains least.

Sizes: at 1 ns, doubling any side doubles P_f to within 1 percent, and halving κ changes it by less than 1 percent. At 1 ms, doubling the width gains 73 percent, the length 20 percent and the depth 3.8 percent; halving κ costs 49 percent, and the cover with the substrate's κ and C gains 96 percent. The warmer start costs 10 percent throughout. Over changes 1 to 5 and the four probes, the ratios predicted from the four-regime curve differ from the integrated ratios by at most 6.0 percent.